# Temperature sensitivity of a 100 nm dry oxide on silicon

**Question**

I am stuck on an exercise about dry oxidation of silicon. An oxide is grown from bare silicon to 100 nm near 1000 °C. The given data are $A=0.165$ µm in the linear-parabolic law

$$x^2+Ax=Bt ,$$

and two activation energies, 2.0 eV for the linear constant $B/A$ and 1.24 eV for the parabolic constant $B$. I have to show that the thickness changes by about 0.9 nm per kelvin.

I differentiated the law with respect to temperature at fixed time. Since $B$ is thermally activated, $dB/dT=B\,E_B/kT^2$, so I wrote

$$(2x+A)\frac{dx}{dT}=t\,\frac{dB}{dT}=(x^2+Ax)\frac{E_B}{kT^2}.$$

This gives 0.645 nm/K, which is too small, and the 2.0 eV never appears. A friend simply took $x\,E_B/kT^2$ and got 0.89 nm/K, but could not say why that should be right.

What is wrong with my calculation? Is my friend's formula correct? Do I need the value of $B$, which is not given? And would a real furnace show this sensitivity?

**Answer**

Your derivative lacks one term: $A$ also depends on temperature. Your friend's number is good but the formula is not; the agreement is an accident of this thickness. You do not need $B$. With the given activation energies, the crystal face and the early growth can shift the result by ten or twenty per cent; if the real energies differ from the given ones, the shift can be larger.

**Where the two constants come from**

Oxygen molecules pass from the gas into the oxide, diffuse through it, and react at the silicon surface. Let $C^*$ be the concentration the oxide would have in equilibrium with the gas, $C_0$ the actual concentration just inside its outer surface, and $C_i$ that at the silicon. In the steady state the same flux $F$ passes through all three steps:

$$F=h(C^*-C_0)=\frac{D(C_0-C_i)}{x}=k_sC_i .$$

Here $h$ is the transfer coefficient at the outer surface, $D$ the diffusivity in the oxide and $k_s$ the reaction coefficient. Each step gives a concentration difference:

$$C^*-C_0=\frac{F}{h},\qquad C_0-C_i=\frac{Fx}{D},\qquad C_i=\frac{F}{k_s}.$$

Adding the three removes $C_0$ and $C_i$:

$$C^*=F\left(\frac1h+\frac1{k_s}+\frac xD\right).$$

If a unit volume of oxide takes up $N$ oxygen molecules, the thickness grows at the rate $F/N$. Multiplying numerator and denominator by $2D$ gives

$$\frac{dx}{dt}=\frac{C^*/N}{1/h+1/k_s+x/D}=\frac{B}{A+2x},$$

$$B=\frac{2DC^*}{N},\qquad A=2D\left(\frac1h+\frac1{k_s}\right).$$

Separating variables, $(A+2x)\,dx=B\,dt$, and integrating from $x=0$ at $t=0$ gives your law.

The constant $B$ contains the diffusivity. The ratio

$$L\equiv\frac BA=\frac{C^*/N}{1/h+1/k_s}$$

does not: $D$ has cancelled. When transfer from the gas is fast, $L\approx k_sC^*/N$, so $L$ describes the reaction at the silicon. These are two different processes, and each has its own activation energy:

$$B\propto e^{-E_B/kT},\qquad L\propto e^{-E_L/kT},$$

with $E_B=1.24$ eV, $E_L=2.0$ eV and $T$ the absolute temperature. It follows that

$$A=\frac BL\propto e^{(E_L-E_B)/kT}.$$

So $A$ falls as the temperature rises. Heating speeds up the reaction more than the diffusion, and diffusion then becomes important in a thinner film. The given 0.165 µm is the value at 1000 °C, not a constant.

**The derivative at fixed time**

Dividing the growth law by $B$ separates the two processes:

$$t=\frac{x^2}{B}+\frac xL .$$

From $\ln B=\text{const}-E_B/kT$ we have $d\ln B/dT=+E_B/kT^2$, and therefore

$$\frac{d}{dT}\frac1B=-\frac1B\frac{E_B}{kT^2},\qquad \frac{d}{dT}\frac1L=-\frac1L\frac{E_L}{kT^2}.$$

The furnace runs for the same time at either temperature, so $dt/dT=0$:

$$0=\left(\frac{2x}{B}+\frac1L\right)\frac{dx}{dT}-\frac{x^2}{B}\frac{E_B}{kT^2}-\frac xL\frac{E_L}{kT^2}.$$

Multiply by $B$, use $B/L=A$, and solve for the derivative:

$$\boxed{\frac{dx}{dT}=\frac{x\,(xE_B+AE_L)}{(2x+A)\,kT^2}}$$

Your own route leads to the same place once $A$ is allowed to vary. Differentiating $x^2+Ax=Bt$ fully gives

$$(2x+A)\frac{dx}{dT}+x\frac{dA}{dT}=t\frac{dB}{dT}.$$

With $dA/dT=-A(E_L-E_B)/kT^2$ and $Bt=x^2+Ax$, this becomes

$$(2x+A)\frac{dx}{dT}=\frac{(x^2+Ax)E_B+xA(E_L-E_B)}{kT^2}=\frac{x^2E_B+xAE_L}{kT^2}.$$

The second term in the middle numerator is the one you lost. It is positive, so leaving it out makes the sensitivity too small.

**The numbers**

With energies in eV, $k=8.61733\times10^{-5}$ eV/K. At $T=1273.15$ K,

$$kT^2=139.68\ \text{eV K}.$$

With lengths in nanometres,

$$xE_B+AE_L=100\times1.24+165\times2.00=124+330=454\ \text{eV nm},$$

$$2x+A=200+165=365\ \text{nm}.$$

Hence

$$\frac{dx}{dT}=\frac{100\ \text{nm}}{139.68\ \text{eV K}}\times\frac{454}{365}\ \text{eV}=0.89\ \text{nm/K}.$$

This is the required result. The reaction term $AE_L$ supplies 0.647 nm/K and the diffusion term $xE_B$ supplies 0.243 nm/K, so most of the sensitivity comes from the energy that was missing in your calculation. Your 0.645 nm/K is nearly equal to the reaction part, but it is a different quantity: it contains $(x+A)E_B=328.6$ eV nm where the reaction part contains $AE_L=330$ eV nm.

The value of $B$ has dropped out. At given $x$, $A$ and $T$, a larger $B$ shortens the growth time but leaves the sensitivity unchanged. With a rough typical $B=0.012$ µm²/h the time is

$$t=\frac{0.100^2+0.165\times0.100}{0.012}\ \text{h}=\frac{0.0265}{0.012}\ \text{h}=2.2\ \text{h}.$$

As a test of the derivative, the growth equation $dx/dt=B/(A+2x)$ was integrated numerically for this same time at temperatures 0.5 K above and below 1000 °C. The difference of the two thicknesses, divided by 1 K, is 0.8905 nm/K; the formula gives 0.8905 nm/K.

**Why your friend's formula seems to work**

Write the sensitivity as $dx/dT=x\,E_{\rm eff}/kT^2$, where

$$E_{\rm eff}=\frac{xE_B+AE_L}{2x+A}$$

is the apparent activation energy of the thickness at fixed time. Here it is $454/365=1.244$ eV. Your friend used 1.24 eV, so the two numbers agree. To find when this happens, set $E_{\rm eff}=E_B$:

$$xE_B+AE_L=2xE_B+AE_B\quad\Rightarrow\quad x=A\,\frac{E_L-E_B}{E_B}=165\times\frac{0.76}{1.24}\ \text{nm}\approx101\ \text{nm}.$$

The exercise happens to sit almost on this thickness. The general behaviour follows from the derivative

$$\frac{dE_{\rm eff}}{dx}=\frac{E_B(2x+A)-2(xE_B+AE_L)}{(2x+A)^2}=\frac{A(E_B-2E_L)}{(2x+A)^2},$$

which is negative because $E_B<2E_L$. The apparent energy falls steadily with thickness between two limits.

- **Thin film, $x\ll A$.** The reaction controls growth and $x\approx Lt$. The thickness has the activation energy of $L$, so $E_{\rm eff}\to E_L=2.0$ eV.
- **Thick film, $x\gg A$.** Diffusion controls growth and $x\approx\sqrt{Bt}$. The square root halves the energy, so $E_{\rm eff}\to E_B/2=0.62$ eV.

Thus $E_B$ itself is neither limit. At 1000 °C, with the growth time adjusted to reach each thickness, the model gives:

| Thickness (nm) | $E_{\rm eff}$ (eV) | $dx/dT$ (nm/K) |
|---:|---:|---:|
| 50 | 1.48 | 0.53 |
| 100 | 1.24 | 0.89 |
| 200 | 1.02 | 1.46 |
| 400 | 0.86 | 2.45 |

At 400 nm your friend's formula would give $400\times1.24/139.68=3.55$ nm/K, which is 45 % above the model's value. In the table the relative sensitivity falls with thickness, while the sensitivity in nanometres per kelvin rises.

**How far the straight line can be trusted**

The derivative describes small temperature errors. For a finite error, solve the quadratic and keep the positive root:

$$x=\frac A2\left(\sqrt{1+\frac{4Bt}{A^2}}-1\right).$$

Both $A$ and $B$ must be taken at the new temperature. For the same growth time, an error of +10 K gives 109.05 nm and an error of −10 K gives 91.25 nm. The straight line predicts 108.90 nm and 91.10 nm. The second decimal serves here to compare the two calculations; it is not a claim about a real film.

Both values from the full law lie about 0.15 nm above the line, so the curve bends upwards. Two effects compete. Write $S(x,T)$ for the sensitivity. Along a curve of fixed time, the chain rule gives

$$\frac{d^2x}{dT^2}=\frac{\partial S}{\partial T}+S\,\frac{\partial S}{\partial x}.$$

At fixed thickness $S$ falls with temperature: for a 100 nm target it is 0.918 nm/K at 990 °C and 0.864 nm/K at 1010 °C, so $\partial S/\partial T\approx-0.0027$ nm/K². But a hotter film is also thicker, and $S$ rises with thickness. Differentiating the boxed formula with respect to $x$ gives

$$\frac{\partial S}{\partial x}=\frac{2x^2E_B+2xAE_B+A^2E_L}{(2x+A)^2kT^2}\approx0.0065\ \text{K}^{-1},$$

so the second term is $0.89\times0.0065\approx0.0058$ nm/K². The sum is about $+0.003$ nm/K², and half of it times $(10\ \text{K})^2$ is the 0.15 nm.

The phrase "near 1000 °C" matters too. For the same 100 nm target, with the time adjusted at each temperature, the sensitivity is 1.04 nm/K at 950 °C and 0.77 nm/K at 1050 °C. Part of this change comes from the factor $1/T^2$. The rest comes from $A$, which falls from 219 nm to 127 nm over this range and so gives less weight to the larger energy.

**What a real furnace would change**

The value $A=165$ nm and the two energies are of the size used for dry oxidation of silicon, with $A$ closer to that of the faster-oxidizing (111) face. One assumption that matters here is that the linear-parabolic law holds from the first nanometre. Real dry oxidation starts faster than this law predicts. A rough way to include that is to start the law from a layer $x_0=20$ nm, taken to form in no time and to be independent of temperature. The time equation becomes

$$t=\frac{x^2-x_0^2}{B}+\frac{x-x_0}{L},$$

and the same differentiation gives

$$\frac{dx}{dT}=\frac{(x^2-x_0^2)E_B+A(x-x_0)E_L}{(2x+A)kT^2}=\frac{11904+26400}{365\times139.68}\ \text{nm/K}=0.75\ \text{nm/K}.$$

This is 16 % below the result for the pure law. The estimate is crude: if the early layer itself thickens with temperature, the sensitivity is higher than this estimate.

The crystal face acts in the other direction. Suppose a slower face has a linear constant smaller by a rough factor of 1.7, with the same $B$ and the same energies. Then $A$ is 1.7 times larger, and the sensitivity at 100 nm, without the early layer, is 1.02 nm/K. The comparison is at equal thickness, so the slower face needs a longer time. With the given energies, 0.9 nm/K is therefore a fair size for the effect. In these rough estimates the wafer and the early growth each shift it by about 15 %, in opposite directions; the slower face together with the 20 nm early layer gives 0.85 nm/K. All of this holds the two energies fixed. They are fitted values, and the result is linear in them: each eV of $E_L$ contributes $xA/[(2x+A)kT^2]=0.32$ nm/K, so $E_L=2.3$ eV instead of 2.0 eV would give 0.99 nm/K. A real process needs energies measured near its own temperature.

The steady-flux assumption, in contrast, is safe. Diffusion through the film settles in a time of order $x^2/D$, and $D=BN/2C^*$ from the definition of $B$. With rough values $C^*=5\times10^{16}$ cm⁻³ and $N=2.2\times10^{22}$ cm⁻³, this time is about 0.014 s, against a growth time of more than two hours.

**What this means for temperature control**

If time and pressure are held fixed, a thickness error of 1 nm corresponds to a temperature error of

$$\frac{1\ \text{nm}}{0.89\ \text{nm/K}}=1.1\ \text{K}.$$

Two other errors can be compared with this one, both within the pure law. First, let the oxygen pressure $p$ change at fixed temperature and time, and take both $B$ and $L$ proportional to $p$. Then $A$ does not change, and differentiating $x^2+Ax=Bt$ gives

$$(2x+A)\,dx=Bt\,\frac{dp}{p}\quad\Rightarrow\quad dx=\frac{x(x+A)}{2x+A}\,\frac{dp}{p}.$$

A pressure rise of 1 % adds $0.01\times100\times265/365=0.73$ nm, about as much as an error of 0.8 K. If the linear constant rises less than in proportion to pressure, the shift is smaller.

Second, the wafer must be heated. If it is bare at 800 °C and is brought to 1000 °C at 10 K/min in oxygen, the model grows 7.2 nm during the 20 minutes of heating. After the full 2.2 h at 1000 °C the film is 3.4 nm too thick, not 7.2 nm, because growth slows as the oxide thickens. That is as large as the effect of an error of almost 4 K. The 7.2 nm lies in the thin range where the pure law underestimates growth, so it is not a prediction of the real film after heating. The final offset is less affected: starting from the 20 nm early layer it is 3.5 nm. A ramp that is the same in every run gives nearly the same offset each time, which a shorter growth time can remove; a ramp that varies from run to run adds to the scatter.

The numerical output below lists the main values with their units.

## Table of computed values

```
Temperature: 1273.15 K
Target thickness: 100 nm
Length A at 1000 C: 165 nm
Energy of B: 1.24 eV
Energy of B/A: 2.00 eV
Boltzmann constant: 8.61733e-05 eV/K
k T^2: 139.68 eV K
Parabolic constant B (rough): 0.012 um^2/h
Linear constant B/A: 72.7 nm/h
Growth time: 2.208 h
Effective energy at target: 1.2438 eV
Sensitivity, numerical growth: 0.8905 nm/K
Sensitivity, formula: 0.8905 nm/K
  reaction part: 0.647 nm/K
  diffusion part: 0.243 nm/K
Relative sensitivity: 0.890 %/K
Temperature error for 1 nm: 1.12 K
Sensitivity if A is wrongly fixed: 0.645 nm/K
Thickness at +10 K, same time: 109.05 nm
Thickness at -10 K, same time: 91.25 nm
100 nm target at 950 C: A = 219.0 nm, sensitivity = 1.040 nm/K
100 nm target at 990 C: A = 174.3 nm, sensitivity = 0.918 nm/K
100 nm target at 1010 C: A = 156.3 nm, sensitivity = 0.864 nm/K
100 nm target at 1050 C: A = 127.0 nm, sensitivity = 0.766 nm/K
50 nm target at 1000 C: sensitivity = 0.530 nm/K, energy = 1.479 eV
200 nm target at 1000 C: sensitivity = 1.465 nm/K, energy = 1.023 eV
400 nm target at 1000 C: sensitivity = 2.451 nm/K, energy = 0.856 eV
Thin-film energy (0.1 nm, formal limit): 1.998 eV
Thick-film energy (1 mm, formal limit): 0.620 eV
Early fast layer (rough): 20 nm
Sensitivity with early layer: 0.751 nm/K
  change from main result: -15.6 %
Face ratio of linear constants (rough): 1.7
Sensitivity on slower face: 1.021 nm/K
Extra thickness for +1 % pressure: 0.725 nm
Ramp time, 800 to 1000 C at 10 K/min: 20 min
Oxide grown during ramp in oxygen: 7.21 nm
Extra final thickness from ramp: 3.37 nm
Oxidant solubility (rough): 5e+16 cm^-3
Oxidant built into oxide (rough): 2.2e+22 cm^-3
Diffusion settling time: 0.014 s
```
